## Whispering-gallery resonances and radiative Q of a microdisk laser

### Premises and conventions

The disk is modelled as a uniform, nonmagnetic cylinder of radius $R$ and real index $n>1$ in vacuum. The fields do not depend on the axial coordinate $z$, and $n$ does not depend on frequency. For a thin disk, $n$ stands for the effective index of the vertically guided mode, and the model contains in-plane radiation alone.

Fields vary as $e^{-i\omega t}$, with $\omega=ck$. The azimuthal order $m$ is a positive integer, and

$$x=nkR,\qquad y=kR .$$

A mode with complex $k$ loses energy at the rate $-2\,\mathrm{Im}\,\omega$, so its quality factor is $Q=-\mathrm{Re}\,k/(2\,\mathrm{Im}\,k)$.

### The boundary equation

Let $\psi$ be the axial component $E_z$ or $H_z$. Maxwell's equations give the Helmholtz equation in each region. Regularity at $r=0$ and outgoing waves at infinity select

$$\psi=A\,J_m(nkr)e^{im\varphi}\ (r<R),\qquad \psi=C\,H_m(kr)e^{im\varphi}\ (r>R),$$

with $H_m=J_m+iY_m$. The tangential fields are continuous at $r=R$:

- For $E$ along the axis, $H_\varphi\propto\partial_rE_z$, so $\psi$ and $\partial_r\psi$ are continuous.
- For $H$ along the axis, $E_\varphi\propto\varepsilon^{-1}\partial_rH_z$, so $\psi$ and $\varepsilon^{-1}\partial_r\psi$ are continuous, with $\varepsilon=n^2$ inside and 1 outside.

Dividing the derivative condition by the condition on $\psi$ gives

$$P\,\frac{J_m'(x)}{J_m(x)}=\frac{H_m'(y)}{H_m(y)},\qquad
P=\begin{cases}n & (E\text{ along the axis})\\ 1/n & (H\text{ along the axis}).\end{cases}\tag{1}$$

### Separating confinement from leakage

The Wronskian $J_mY_m'-J_m'Y_m=2/(\pi y)$ gives

$$\frac{H_m'}{H_m}-\frac{Y_m'}{Y_m}=-\frac{2}{\pi y\,Y_m(J_m+iY_m)} .$$

For $y<m$, define

$$q=\sqrt{m^2-y^2},\qquad S=\int_y^m\sqrt{\frac{m^2}{s^2}-1}\;ds=m\,\mathrm{arccosh}\frac my-q .$$

Debye's expansions, for $m\to\infty$ at fixed $m/y>1$, are

$$J_m(y)\simeq\frac{e^{-S}}{\sqrt{2\pi q}},\qquad Y_m(y)\simeq-\sqrt{\frac{2}{\pi q}}\;e^{S}.\tag{2}$$

Hence $J_m/Y_m\simeq-\tfrac12e^{-2S}$ tends to zero. To leading order in this ratio,

$$\frac{H_m'}{H_m}=G+\delta,\qquad G=\frac{Y_m'(y)}{Y_m(y)},\qquad \delta=\frac{2i}{\pi y\,Y_m^2(y)} .$$

With $L(x)=J_m'(x)/J_m(x)$, equation (1) becomes

$$F\equiv P\,L(ny)-G(y)=\delta .\tag{3}$$

The real equation $F=0$ fixes the resonance, and the small imaginary $\delta$ gives its decay.

### Position of the first radial order

The function $u=\sqrt{x}\,J_m(x)$ obeys

$$u''+\left(1-\frac{m^2-1/4}{x^2}\right)u=0 .$$

Put $x=m+m^{1/3}t$. At fixed $t$ the bracket is $2t\,m^{-2/3}$ with relative corrections of order $m^{-2/3}$, and $d^2/dx^2=m^{-2/3}d^2/dt^2$. The leading equation is

$$\frac{d^2u}{dt^2}+2t\,u=0 .$$

Regularity of $J_m$ at the origin selects the solution that decays for $t\to-\infty$, namely $u\propto\mathrm{Ai}(-2^{1/3}t)$. The first zero of $\mathrm{Ai}(-s)$ is at $s=a_1=$ 2.338. The first zero of $J_m$ is therefore

$$j=m+t_1m^{1/3}+O(m^{-1/3}),\qquad t_1=2^{-1/3}a_1,$$

with $t_1=$ 1.856.

The resonance lies near this zero. Let $x=j+d$ with $d$ of order one. Bessel's equation at $j$ gives $J_m''/J_m'=-1/j$, and $J_m'''/J_m'$ is of order $m^{-2/3}$ there. Hence $L=(1/d)[1+O(m^{-2/3})]$.

Outside, (2) gives $G\simeq-\sqrt{m^2/y^2-1}$. Since $y=x/n$ and $x/m\to1$, this tends to $-\sqrt{n^2-1}$, with corrections of order $m^{-2/3}$. Then $F=0$ becomes $P/d=-\sqrt{n^2-1}$ to leading order, and

$$\boxed{\,nkR=m+t_1\,m^{1/3}-\frac{P}{\sqrt{n^2-1}}+O(m^{-1/3})\,}\tag{4}$$

### Radiative Q

The decay follows from the slope of $F$. Bessel's equation turns into Riccati equations for the logarithmic derivatives:

$$L'=-L^2-\frac Lx-1+\frac{m^2}{x^2},\qquad G'=-G^2-\frac Gy-1+\frac{m^2}{y^2}.$$

At the resonance $L=G/P$ and $x=ny$. In $\partial F/\partial y=nPL'-G'$ the terms in $G/y$ cancel, leaving

$$\frac{\partial F}{\partial y}=G^2\left(1-\frac nP\right)+1-nP+\frac{m^2}{y^2}\left(\frac Pn-1\right).$$

Inserting the two values of $P$ gives

$$\frac{\partial F}{\partial y}=-(n^2-1)B,\qquad
B=\begin{cases}1 & (E\text{ along the axis})\\[2pt] G^2+\dfrac{m^2}{n^2y^2} & (H\text{ along the axis}).\end{cases}$$

To first order, (3) requires $y\,(\partial F/\partial y)\,(\Delta k/k)=\delta$. Thus

$$\frac{\Delta k}{k}=-\frac{2i}{\pi(n^2-1)\,y^2Y_m^2B}=-\frac{i}{2Q},$$

and

$$Q=\frac{\pi}{4}(n^2-1)\,y^2\,Y_m^2(y)\,B .\tag{5}$$

Substituting (2) yields the tunnelling form

$$\boxed{\,Q\simeq\frac{(n^2-1)\,y^2B}{2\sqrt{m^2-y^2}}\;
\exp\left\{2m\left[\mathrm{arccosh}\frac{m}{kR}-\sqrt{1-\left(\frac{kR}{m}\right)^2}\,\right]\right\}}\tag{6}$$

In (6), $y^2B=y^2$ for $E$ along the axis. For $H$ along the axis, $G^2\simeq m^2/y^2-1$ gives $y^2B\simeq m^2-y^2+m^2/n^2$.

The exponent is $2S$, the integral of twice the evanescent decay constant from the rim, $r=R$, to the radius $r=m/k$ where the outside wave begins to propagate. As $m\to\infty$ along the resonances (4), $y/m\to1/n$ and

$$\frac{2S}{m}\to2\left[\mathrm{arccosh}\,n-\sqrt{1-\frac1{n^2}}\right].$$

With $n=\cosh\alpha$ the bracket is $\alpha-\tanh\alpha>0$, so $Q$ grows exponentially with $m$.

### Threshold and the smallest radius

Let the disk have uniform gain, described by $n\to n-i\gamma$ with $\gamma\ll n$. A travelling wave $e^{inks}$ then grows in amplitude as $e^{\gamma ks}$, so its power gain per length is $g=2k\gamma$.

The response of $F$ to the index, including the dependence of $P$ on $n$, follows from the same Riccati equation. For $E$ along the axis,

$$n\frac{\partial F}{\partial n}=nL+n^2yL'=-y\left(G^2+n^2-\frac{m^2}{y^2}\right).$$

For $H$ along the axis,

$$n\frac{\partial F}{\partial n}=-\frac Ln+yL'=-y\left(n^2G^2+1-\frac{m^2}{n^2y^2}+\frac{2G}{y}\right).$$

Define $\Gamma$ as the ratio of $n\,\partial F/\partial n$ to $y\,\partial F/\partial y$:

$$\Gamma_E=\frac{G^2+n^2-m^2/y^2}{n^2-1},\qquad
\Gamma_H=\frac{n^2G^2+1-m^2/(n^2y^2)+2G/y}{(n^2-1)B}.$$

Inserting $G^2\simeq m^2/y^2-1$ shows that both ratios tend to 1 as $m\to\infty$. Adding the first-order effects of gain and leakage gives

$$\frac{\Delta k}{k}=\frac{i\Gamma\gamma}{n}-\frac{i}{2Q}.$$

At threshold $k$ is real, so $\gamma=n/(2\Gamma Q)$. With the vacuum wavelength $\lambda=2\pi/k$,

$$g_{\rm th}=\frac{2\pi n}{\lambda\,\Gamma Q}.\tag{7}$$

Suppose the available gain is $g_{\max}$ and radiation is the one loss. At fixed wavelength, each $m$ has its own resonant radius $R_m=y_m\lambda/(2\pi)$. A mode can lase if $g_{\rm th}\le g_{\max}$. Since $Q$ grows exponentially while $\Gamma\to1$, this condition is met at large $m$. The lowest order that meets it sets the smallest lasing radius of the first-radial-order family.

### Illustration: a GeSn disk at 2500 nm

Take a model GeSn disk with $H$ along the axis, an assumed effective index $n=$ 2.5, and an assumed available gain of the guided mode $g_{\max}=$ 100 cm$^{-1}$. For each order, $F=0$ is solved numerically for its root just below the first zero of $J_m$. Equations (5) and (7) then give:

| $m$ | $kR$ | $R$ (nm) | $Q$ | $\Gamma$ | $g_{\rm th}$ (cm$^{-1}$) |
|---:|---:|---:|---:|---:|---:|
| 5 | 3.34 | 1330 | 102 | 0.862 | 717 |
| 6 | 3.83 | 1520 | 298 | 0.892 | 237 |
| 7 | 4.30 | 1710 | 890 | 0.914 | 77.2 |
| 8 | 4.76 | 1900 | 2700 | 0.930 | 25.0 |

Orders 5 and 6 need more than the available gain, while orders 7 and 8 need less. Among these modes the smallest lasing radius is therefore that of $m=7$, $R=$ 1710 nm.

For this order the three written terms of (4) give $R=$ 1650 nm, below the numerical root. The exponential form (6) gives $Q=$ 919 at the root and 1380 at the three-term radius. The second value is larger because $dS/dy=-\sqrt{m^2/y^2-1}$ is negative: a smaller $kR$ at the same $m$ means a thicker barrier. The lasing limit of the model is therefore taken from the root of $F=0$.